# Oppositely aligned donor electron pairs at 240 GHz and 2 K: a program that tests the result

```python
"""Thermal suppression of oppositely aligned donor electron pairs.
Result under test: F = 1/(2 cosh(u/2)^2), u = h nu/(k T), where F is the
probability that two independent donor electron spins are opposite.
Reduction from the unpolarized value 1/2: R = cosh(u/2)^2.
At 240 GHz and 2 K this is about eighty, not eight.
With exchange J S1.S2 and j = J/(kT):
F_J = (1+exp(j))/(1+exp(j)+2 cosh(u)).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, expm
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from pyscf import gto

h, k_B, q_e = const.h, const.k, const.e
mu_B = const.physical_constants["Bohr magneton"][0]


def ratio_u(freq, temp):
    return h * freq / (k_B * temp)


def opposite_fraction(u):
    return 0.5 / np.cosh(u / 2) ** 2


def reduction(freq, temp):
    return np.cosh(ratio_u(freq, temp) / 2) ** 2


def exchange_fraction(u, j):
    return (1 + np.exp(j)) / (1 + np.exp(j) + 2 * np.cosh(u))


# Inputs; donor parameters are rough typical values for P in silicon
freq, temp = 240e9, 2.0
g_factor, density_cm3 = 2.0, 1e15
hyperfine, nuclear_per_tesla = 120e6, 17e6
bohr_nm, eps_r, gap_meV = 2.0, 11.7, 12.0

u = ratio_u(freq, temp)
field = h * freq / (g_factor * mu_B)
p_up = 1 / (1 + np.exp(u))
p_down = 1 - p_up
polarization = np.tanh(u / 2)
F = opposite_fraction(u)
R = reduction(freq, temp)
kT_meV = k_B * temp / q_e * 1e3

# Spin matrices and two-spin thermal state from the Hamiltonian
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one = np.eye(2)
dot = sum(np.kron(s, s) for s in (sx, sy, sz))
sz_sum = np.kron(sz, one) + np.kron(one, sz)
opposite_projector = np.diag([0, 1, 1, 0])


def thermal_state(hamiltonian_over_kT):
    weight = expm(-hamiltonian_over_kT)
    return weight / np.trace(weight)


for u_test in (0.2, 1.7, u):
    for j_test in (0.0, 0.1, 3.0):
        rho = thermal_state(u_test * sz_sum + j_test * dot)
        direct = np.trace(rho @ opposite_projector).real
        assert abs(direct / exchange_fraction(u_test, j_test) - 1) < 1e-9
        if j_test == 0:
            assert abs(direct / opposite_fraction(u_test) - 1) < 1e-9

# Flip-flop operator acts only on opposite pairs
raise_op, lower_op = sx + 1j * sy, sx - 1j * sy
flipflop = np.kron(raise_op, lower_op) + np.kron(lower_op, raise_op)
rho = thermal_state(u * sz_sum)
flip_square = np.trace(rho @ flipflop @ flipflop).real
assert np.allclose(flipflop[:, [0, 3]], 0)
assert abs(flip_square / F - 1) < 1e-9

# Enumeration of all configurations of ten donors
configs = np.array(list(itertools.product([0.5, -0.5], repeat=10)))
weights = np.exp(-u * configs.sum(axis=1))
weights /= weights.sum()
ups = (configs > 0).sum(axis=1)
enumerated = np.sum(weights * ups * (10 - ups)) / 45
assert abs(enumerated / F - 1) < 1e-9
mean_spin = np.sum(weights * configs.mean(axis=1))
assert abs(-2 * mean_spin - polarization) < 1e-10
assert abs((1 - (2 * mean_spin) ** 2) / 2 / F - 1) < 1e-9

# Temperature of an eightfold reduction, formula against numerical root
temp_eight = h * freq / (2 * k_B * np.arccosh(np.sqrt(8)))


def root_target(t):
    state = thermal_state(ratio_u(freq, t) * sz_sum)
    return 0.5 / np.trace(state @ opposite_projector).real - 8


assert abs(brentq(root_target, 1.5, 10) - temp_eight) < 1e-7

# Logarithmic sensitivity to temperature
slope = -u * np.tanh(u / 2)
step = 1e-4
slope_numeric = (np.log(reduction(freq, temp * np.exp(step)))
                 - np.log(reduction(freq, temp * np.exp(-step)))) / (2 * step)
assert abs(slope_numeric - slope) < 1e-5

# Hyperfine coupling: one electron and one nuclear spin 1/2
nuclear_freq = nuclear_per_tesla * field
H_donor = (freq * np.kron(sz, one) - nuclear_freq * np.kron(one, sz)
           + hyperfine * dot)
rho_donor = thermal_state(h * H_donor / (k_B * temp))
p_up_hf = np.trace(rho_donor @ np.diag([1, 1, 0, 0])).real
R_hf = 0.5 / (2 * p_up_hf * (1 - p_up_hf))
assert abs(R_hf / R - 1) < 1e-3
line_shift = reduction(freq + hyperfine / 2, temp) / R - 1


# Exchange of two hydrogenic centres, energies in Hartree, lengths in Bohr.
# Applied to donors, this is an isotropic model: valley interference in
# silicon is left out and can change the nearest-neighbour average markedly.
def hydrogenic_exchange(distance):
    return 1.642 * distance ** 2.5 * np.exp(-2 * distance)


def two_electron_splitting(distance, basis):
    mol = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, distance)]],
                basis=basis, unit="Bohr", verbose=0)
    val, vec = eigh(mol.intor("int1e_ovlp"))
    C = vec / np.sqrt(val)
    n = len(val)
    core = C.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ C
    eri = mol.intor("int2e", aosym="s1").reshape(n, n, n, n)
    for _ in range(4):
        eri = np.tensordot(eri, C, axes=(0, 0))
    ham = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    ham = ham + np.kron(core, np.eye(n)) + np.kron(np.eye(n), core)
    energy, state = eigh(ham, subset_by_index=[0, 1])
    first, second = (state[:, i].reshape(n, n) for i in (0, 1))
    assert np.allclose(first, first.T, atol=1e-6)
    assert np.allclose(second, -second.T, atol=1e-6)
    return energy[1] - energy[0]


split_small = two_electron_splitting(6.0, "aug-cc-pvdz")
split_large = two_electron_splitting(6.0, "aug-cc-pvtz")
split_law = hydrogenic_exchange(6.0)
# The law is a leading large-distance form, hence the wide tolerance
assert abs(split_law / split_large - 1) < 0.20

hartree_meV = (q_e / (4 * np.pi * const.epsilon_0 * eps_r
                     * bohr_nm * 1e-9)) * 1e3


def exchange_over_kT(r_nm):
    return hartree_meV * hydrogenic_exchange(r_nm / bohr_nm) / kT_meV


r_limit = brentq(lambda r: exchange_over_kT(r) - 0.1, 5, 60)
shift_limit = exchange_fraction(u, 0.1) / F - 1


# Random donors: nearest-neighbour law and average over close pairs
def close_probability(r_nm, n_cm3):
    return 1 - np.exp(-4 * np.pi / 3 * n_cm3 * 1e-21 * r_nm ** 3)


def neighbour_average(n_cm3):
    n = n_cm3 * 1e-21
    r = np.linspace(0, 4 * n ** (-1 / 3), 200001)
    pdf = 4 * np.pi * n * r ** 2 * np.exp(-4 * np.pi / 3 * n * r ** 3)
    dr = r[1] - r[0]
    assert abs(np.sum(pdf) * dr - 1) < 1e-6
    values = exchange_fraction(u, exchange_over_kT(r))
    return np.sum(pdf * values) * dr, np.sum(pdf * r) * dr


F_near, mean_near = neighbour_average(density_cm3)
F_near_dilute, _ = neighbour_average(density_cm3 / 10)
number = 200000
side = (number / (density_cm3 * 1e-21)) ** (1 / 3)
points = np.random.default_rng(7).random((number, 3)) * side
nearest = cKDTree(points, boxsize=side).query(points, k=2)[0][:, 1]
close = close_probability(r_limit, density_cm3)
assert abs(nearest.mean() / mean_near - 1) < 0.01
# About two thousand close donors: sampling scatter of a few percent
assert abs(np.mean(nearest < r_limit) / close - 1) < 0.15
F_sampled = np.mean(exchange_fraction(u, exchange_over_kT(nearest)))
assert abs(F_sampled / F_near - 1) < 0.10

dipolar_Hz = (const.mu_0 * (g_factor * mu_B) ** 2
              / (4 * np.pi * (mean_near * 1e-9) ** 3 * h))
assert h * dipolar_Hz / (k_B * temp) < 1e-6

print(f"Frequency: {freq/1e9:.0f} GHz; temperature: {temp:.1f} K")
print(f"Rough g factor: {g_factor:.1f}; field: {field:.2f} T")
print(f"Zeeman splitting h nu: {h*freq/q_e*1e3:.4f} meV")
print(f"Thermal energy kT: {kT_meV:.4f} meV")
print(f"h nu/k: {h*freq/k_B:.3f} K; u = h nu/(kT): {u:.4f}")
print(f"exp(u): {np.exp(u):.2f}; exp(-u): {np.exp(-u):.5f}")
print(f"Upper-level probability: {p_up:.6f}")
print(f"Lower-level probability: {p_down:.6f}")
print(f"Polarization magnitude P: {polarization:.5f}")
print(f"Opposite fraction F: {F:.6f} ({100*F:.3f} percent)")
print(f"F from ten-spin enumeration: {enumerated:.6f}")
print(f"Mean square of flip-flop operator: {flip_square:.6f}")
print(f"Reduction R = 0.5/F: {R:.2f}")
print(f"cosh(u/2), square forgotten: {np.cosh(u/2):.3f}")
print(f"Temperature for eightfold reduction: {temp_eight:.3f} K")
print(f"d ln R/d ln T at 2 K: {slope:.3f}")
for t in (1.9, 2.1, 3.0, 4.0, 6.0, 10.0):
    print(f"T = {t:.1f} K: F = {opposite_fraction(ratio_u(freq,t)):.5f}, "
          f"R = {reduction(freq,t):.3f}")
print(f"Comparison at 10 GHz, 2 K: R = {reduction(10e9,temp):.4f}")
print("Neglected effects, rough Si:P parameters, exchange without valleys:")
print(f"Donor density: {density_cm3:.1e} cm^-3")
print(f"Hyperfine constant: {hyperfine/1e6:.0f} MHz")
print(f"Nuclear Zeeman frequency: {nuclear_freq/1e6:.0f} MHz")
print(f"Relative change of R, hyperfine included: {R_hf/R-1:.1e}")
print(f"Change of R for +A/2 line shift: {100*line_shift:.3f} percent")
print(f"Mean nearest-neighbour distance: {mean_near:.1f} nm")
print(f"Dipolar coupling there: {dipolar_Hz:.0f} Hz")
print(f"kT/h: {k_B*temp/h/1e9:.2f} GHz")
print(f"Orbital gap: {gap_meV:.0f} meV; gap/kT: {gap_meV/kT_meV:.1f}")
print(f"Bohr radius: {bohr_nm:.1f} nm; permittivity: {eps_r:.1f}")
print(f"Exchange energy unit E*: {hartree_meV:.1f} meV")
print(f"Exchange at 6 Bohr, law: {split_law:.3e} Hartree")
print(f"Same, diagonalized, large basis: {split_large:.3e} Hartree")
print(f"Basis shift, double to triple zeta: "
      f"{100*(split_large/split_small-1):.2f} percent")
print(f"Distance where J = 0.1 kT: {r_limit:.1f} nm")
print(f"Change of F at J = 0.1 kT: {100*shift_limit:.2f} percent")
print(f"Donors with a neighbour closer: {100*close:.2f} percent")
print(f"Nearest-neighbour F with exchange: {F_near:.5f}")
print(f"Its reduction from 0.5: {0.5/F_near:.1f}")
print(f"Same reduction at {density_cm3/10:.1e} cm^-3: "
      f"{0.5/F_near_dilute:.1f}")
print("success")
```

Printed output:

```
Frequency: 240 GHz; temperature: 2.0 K
Rough g factor: 2.0; field: 8.57 T
Zeeman splitting h nu: 0.9926 meV
Thermal energy kT: 0.1723 meV
h nu/k: 11.518 K; u = h nu/(kT): 5.7591
exp(u): 317.06; exp(-u): 0.00315
Upper-level probability: 0.003144
Lower-level probability: 0.996856
Polarization magnitude P: 0.99371
Opposite fraction F: 0.006268 (0.627 percent)
F from ten-spin enumeration: 0.006268
Mean square of flip-flop operator: 0.006268
Reduction R = 0.5/F: 79.77
cosh(u/2), square forgotten: 8.931
Temperature for eightfold reduction: 3.388 K
d ln R/d ln T at 2 K: -5.723
T = 1.9 K: F = 0.00464, R = 107.830
T = 2.1 K: F = 0.00823, R = 60.754
T = 3.0 K: F = 0.04122, R = 12.130
T = 4.0 K: F = 0.10069, R = 4.966
T = 6.0 K: F = 0.22308, R = 2.241
T = 10.0 K: F = 0.36496, R = 1.370
Comparison at 10 GHz, 2 K: R = 1.0145
Neglected effects, rough Si:P parameters, exchange without valleys:
Donor density: 1.0e+15 cm^-3
Hyperfine constant: 120 MHz
Nuclear Zeeman frequency: 146 MHz
Relative change of R, hyperfine included: -7.0e-06
Change of R for +A/2 line shift: 0.143 percent
Mean nearest-neighbour distance: 55.4 nm
Dipolar coupling there: 305 Hz
kT/h: 41.67 GHz
Orbital gap: 12 meV; gap/kT: 69.6
Bohr radius: 2.0 nm; permittivity: 11.7
Exchange energy unit E*: 61.5 meV
Exchange at 6 Bohr, law: 8.896e-04 Hartree
Same, diagonalized, large basis: 1.006e-03 Hartree
Basis shift, double to triple zeta: 2.07 percent
Distance where J = 0.1 kT: 13.4 nm
Change of F at J = 0.1 kT: 5.22 percent
Donors with a neighbour closer: 1.01 percent
Nearest-neighbour F with exchange: 0.00859
Its reduction from 0.5: 58.2
Same reduction at 1.0e+14 cm^-3: 76.9
success
```
